# The Optimal Finite-Difference Step for Forces from Noisy Energies: a program that tests the result

```python
"""Optimal central-difference step for a force from noisy energies.

Result under test: with independent energy errors of standard deviation sigma,
and with only the leading term -T h**2/6 of the truncation error kept (T not 0),
the force -[E(r+h)-E(r-h)]/(2h) has its least RMS error at
    h* = (3 sigma/|T|)**(1/3),  T = third derivative of E at r,
and the least RMS error is 3**(1/6)/2 * (sigma**2 |T|)**(1/3).
Test curve: Morse, E = D (1-u)**2, u = exp(-a (r-re)).
Q is the fifth derivative of E. Units: eV and angstrom.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import minimize_scalar

D, a, re = 4.0, 2.0, 1.0
r0, sigma = 1.1, 1.0e-3
rng = np.random.default_rng(12345)

# Derivatives of the Morse curve by symbolic differentiation
r_s, D_s, a_s, re_s = sp.symbols("r D a r_e", positive=True)
u_s = sp.exp(-a_s * (r_s - re_s))
E_s = D_s * (1 - u_s) ** 2
closed_forms = {
    1: 2 * a_s * D_s * u_s * (1 - u_s),
    3: 2 * D_s * a_s**3 * u_s * (1 - 4 * u_s),
    5: 2 * D_s * a_s**5 * u_s * (1 - 16 * u_s),
}
derivative = {}
for order, closed in closed_forms.items():
    exact = sp.diff(E_s, r_s, order)
    assert sp.simplify(sp.expand(exact - closed)) == 0
    derivative[order] = sp.lambdify(
        r_s, exact.subs({D_s: D, a_s: a, re_s: re}), "numpy")


def energy(r):
    return D * (1 - np.exp(-a * (r - re))) ** 2


def bias(r, h):
    """Noise-free central-difference force minus the exact force."""
    return -(energy(r + h) - energy(r - h)) / (2 * h) + derivative[1](r)


def rms_exact_bias(r, h, s):
    return np.sqrt(bias(r, h) ** 2 + s**2 / (2 * h**2))


def minimise(error_of_h):
    """Step and error at the minimum, searched on a logarithmic scale."""
    res = minimize_scalar(lambda x: np.log(error_of_h(np.exp(x))),
                          bounds=(np.log(3e-4), np.log(0.6)),
                          method="bounded", options={"xatol": 1e-9})
    return np.exp(res.x), np.exp(res.fun)


def step_formula(s, third):
    return (3 * s / abs(third)) ** (1 / 3)


def rms_formula(s, third):
    return 3 ** (1 / 6) / 2 * (s**2 * abs(third)) ** (1 / 3)


F, T, Q = -derivative[1](r0), derivative[3](r0), derivative[5](r0)
h_opt, rms_opt = step_formula(sigma, T), rms_formula(sigma, T)

# Truncation error: leading coefficient and next term
h_test = 0.01
ratio = bias(r0, h_test) / (-T * h_test**2 / 6)
assert abs((ratio - 1) / (Q * h_test**2 / (20 * T)) - 1) < 0.01

print("Morse D = %.1f eV, a = %.1f 1/A, re = %.1f A" % (D, a, re))
print("r = %.2f A, sigma = %.4f eV" % (r0, sigma))
print("u at r = %.4f" % np.exp(-a * (r0 - re)))
print("exact force = %.4f eV/A" % F)
print("third derivative T = %.2f eV/A^3" % T)
print("fifth derivative Q = %.1f eV/A^5" % Q)

# Simulated noisy energies
n_draws = 400000
z_plus, z_minus = rng.standard_normal((2, n_draws))


def sampled_rms(h):
    e_plus = energy(r0 + h) + sigma * z_plus
    e_minus = energy(r0 - h) + sigma * z_minus
    return np.sqrt(np.mean((-(e_plus - e_minus) / (2 * h) - F) ** 2))


h_num, rms_num = minimise(lambda h: rms_exact_bias(r0, h, sigma))
h_mc, rms_mc = minimise(sampled_rms)
assert abs(h_num / h_opt - 1) < 2e-3 and abs(rms_num / rms_opt - 1) < 2e-3
assert abs(h_mc / h_opt - 1) < 0.01 and abs(rms_mc / rms_opt - 1) < 0.01
shift = h_num / h_opt - 1
shift_formula = -Q * h_opt**2 / (40 * T)
assert abs(shift / shift_formula - 1) < 0.05

bohr = const.physical_constants["Bohr radius"][0] / const.angstrom
hartree = const.physical_constants["Hartree energy in eV"][0]
print("best step: formula %.5f A = %.5f bohr" % (h_opt, h_opt / bohr))
print("best step: exact bias %.5f A, simulated %.5f A" % (h_num, h_mc))
print("least RMS error: formula %.5f eV/A = %.3e Ha/bohr"
      % (rms_opt, rms_opt * bohr / hartree))
print("least RMS error: exact bias %.5f, simulated %.5f eV/A"
      % (rms_num, rms_mc))
print("relative shift of best step: found %.2e, predicted %.2e"
      % (shift, shift_formula))

# Bias, noise and total for several steps
print("h (A) | bias | noise | RMS formula | RMS simulated (eV/A)")
for h in (0.005, h_opt / 2, h_opt, 2 * h_opt, 0.1):
    b, noise = -T * h**2 / 6, sigma / (np.sqrt(2) * h)
    total, sampled = np.hypot(b, noise), sampled_rms(h)
    assert abs(sampled / total - 1) < 0.02
    print("%.5f | %.5f | %.5f | %.5f | %.5f" % (h, b, noise, total, sampled))

# Price of a wrong step
for lam in (0.5, 2.0, 2 ** (-1 / 3), 2 ** (1 / 3)):
    price = sampled_rms(lam * h_opt) / sampled_rms(h_opt)
    price_formula = np.sqrt((lam**4 + 2 / lam**2) / 3)
    assert abs(price / price_formula - 1) < 0.01
    print("step factor %.3f: error factor formula %.3f, simulated %.3f"
          % (lam, price_formula, price))

# Scaling with the noise
print("sigma (eV) | h formula | h found (A) | RMS formula | found (eV/A)")
for s in (1e-5, 1e-4, 1e-3, 1e-2, 1e-1):
    h_s, e_s = minimise(lambda h: rms_exact_bias(r0, h, s))
    if s < 0.05:  # larger noise is printed to show the drift
        assert abs(h_s / step_formula(s, T) - 1) < 0.01
        assert abs(e_s / rms_formula(s, T) - 1) < 0.01
    print("%.0e | %.5f | %.5f | %.5f | %.5f"
          % (s, step_formula(s, T), h_s, rms_formula(s, T), e_s))
noises = np.logspace(-6, -3, 7)
found = np.array([minimise(lambda h: rms_exact_bias(r0, h, s))
                  for s in noises])
slope_h = np.polyfit(np.log(noises), np.log(found[:, 0]), 1)[0]
slope_e = np.polyfit(np.log(noises), np.log(found[:, 1]), 1)[0]
assert abs(slope_h - 1 / 3) < 1e-3 and abs(slope_e - 2 / 3) < 1e-3
print("exponents in sigma: step %.4f, error %.4f" % (slope_h, slope_e))

# Scaling with the third derivative, at fixed noise
places = np.linspace(0.8, 1.4, 7)
steps = [minimise(lambda h: rms_exact_bias(r, h, 1e-6))[0] for r in places]
slope_T = np.polyfit(np.log(np.abs(derivative[3](places))),
                     np.log(steps), 1)[0]
assert abs(slope_T + 1 / 3) < 2e-3
print("exponent of step in |T|: %.4f" % slope_T)

# Equilibrium distance
h_eq = (sigma / (2 * D)) ** (1 / 3) / a
h_eq_num = minimise(lambda h: rms_exact_bias(re, h, sigma))[0]
assert abs(h_eq_num / h_eq - 1) < 2e-3
print("best step at re: formula %.5f A, found %.5f A" % (h_eq, h_eq_num))


# Bounded errors: worst sign combination, bound equal to sigma
def worst_error(h):
    return max(abs(-(energy(r0 + h) + p * sigma
                     - energy(r0 - h) - m * sigma) / (2 * h) - F)
               for p, m in itertools.product((-1, 1), repeat=2))


h_worst, e_worst = minimise(worst_error)
e_worst_formula = (9 * sigma**2 * abs(T) / 8) ** (1 / 3)
assert abs(h_worst / h_opt - 1) < 3e-3
assert abs(e_worst / e_worst_formula - 1) < 3e-3
print("bounded errors, bound %.4f eV: best step %.5f A" % (sigma, h_worst))
print("least worst-case error: formula %.5f, found %.5f eV/A"
      % (e_worst_formula, e_worst))

# Correlated errors
rho = 0.75
z_corr = rho * z_plus + np.sqrt(1 - rho**2) * z_minus
noise_ratio = np.std(z_plus - z_corr) / np.std(z_plus - z_minus)
assert abs(noise_ratio - np.sqrt(1 - rho)) < 0.005
print("correlation %.2f: force noise times %.3f" % (rho, noise_ratio))

# Sampling cost, with uniformly distributed noise and readjusted step
single = 0.01
sampled_errors = []
for n_samples in (8, 64):
    h = step_formula(single / np.sqrt(n_samples), T)
    half_width = single * np.sqrt(3)
    means = [rng.uniform(-half_width, half_width,
                         (40000, n_samples)).mean(axis=1) for _ in range(2)]
    force = -(energy(r0 + h) + means[0]
              - energy(r0 - h) - means[1]) / (2 * h)
    sampled_errors.append(np.sqrt(np.mean((force - F) ** 2)))
    print("%d samples of spread %.3f eV: h %.5f A, RMS %.5f eV/A"
          % (n_samples, single, h, sampled_errors[-1]))
gain = sampled_errors[0] / sampled_errors[1]
assert abs(gain - 2) < 0.04
print("error ratio for 8 times the samples: %.3f" % gain)

# Point where the third derivative vanishes
r_flat = re + np.log(4) / a
Q_flat = derivative[5](r_flat)
assert abs(derivative[3](r_flat)) < 1e-10
h_flat = (30 * np.sqrt(2) * sigma / abs(Q_flat)) ** (1 / 5)
h_flat_num, e_flat = minimise(lambda h: rms_exact_bias(r_flat, h, sigma))
assert abs(h_flat_num / h_flat - 1) < 0.01
print("T = 0 at r = %.4f A, Q = %.1f eV/A^5" % (r_flat, Q_flat))
print("best step there: formula %.4f A, found %.4f A" % (h_flat, h_flat_num))
print("least RMS error there: %.5f eV/A" % e_flat)

print("all tests passed")
```

It prints:

```
Morse D = 4.0 eV, a = 2.0 1/A, re = 1.0 A
r = 1.10 A, sigma = 0.0010 eV
u at r = 0.8187
exact force = -2.3746 eV/A
third derivative T = -119.20 eV/A^3
fifth derivative Q = -2536.0 eV/A^5
best step: formula 0.02931 A = 0.05538 bohr
best step: exact bias 0.02929 A, simulated 0.02928 A
least RMS error: formula 0.02955 eV/A = 5.747e-04 Ha/bohr
least RMS error: exact bias 0.02956, simulated 0.02956 eV/A
relative shift of best step: found -4.56e-04, predicted -4.57e-04
h (A) | bias | noise | RMS formula | RMS simulated (eV/A)
0.00500 | 0.00050 | 0.14142 | 0.14142 | 0.14134
0.01465 | 0.00427 | 0.04826 | 0.04845 | 0.04842
0.02931 | 0.01706 | 0.02413 | 0.02955 | 0.02956
0.05861 | 0.06825 | 0.01206 | 0.06931 | 0.06956
0.10000 | 0.19867 | 0.00707 | 0.19880 | 0.20093
step factor 0.500: error factor formula 1.639, simulated 1.638
step factor 2.000: error factor formula 2.345, simulated 2.353
step factor 0.794: error factor formula 1.091, simulated 1.091
step factor 1.260: error factor formula 1.122, simulated 1.123
sigma (eV) | h formula | h found (A) | RMS formula | found (eV/A)
1e-05 | 0.00631 | 0.00631 | 0.00137 | 0.00137
1e-04 | 0.01360 | 0.01360 | 0.00637 | 0.00637
1e-03 | 0.02931 | 0.02929 | 0.02955 | 0.02956
1e-02 | 0.06314 | 0.06300 | 0.13717 | 0.13736
1e-01 | 0.13602 | 0.13472 | 0.63668 | 0.64079
exponents in sigma: step 0.3333, error 0.6667
exponent of step in |T|: -0.3333
best step at re: formula 0.02500 A, found 0.02499 A
bounded errors, bound 0.0010 eV: best step 0.02929 A
least worst-case error: formula 0.05119, found 0.05120 eV/A
correlation 0.75: force noise times 0.500
8 samples of spread 0.010 eV: h 0.04464 A, RMS 0.06906 eV/A
64 samples of spread 0.010 eV: h 0.03157 A, RMS 0.03424 eV/A
error ratio for 8 times the samples: 2.017
T = 0 at r = 1.6931 A, Q = -192.0 eV/A^5
best step there: formula 0.1857 A, found 0.1850 A
least RMS error there: 0.00427 eV/A
all tests passed
```
